# Edge Current and Decay of Slope Modulations on a Kinked Step

In an idealized model of a growing step on Re(0001) at 600 K, no new atomic rows may start between the kinks. Diffusing edge atoms carry a mean current of 2.1 atoms per second uphill, towards the parts of the step that are already furthest advanced. Yet a small modulation of the step's slope, 221 nm long, shrinks on average to 21 % of its amplitude in 600 s. Atoms that climb might be expected to build up the bulges. The explanation is that the current becomes weaker where the step is steeper. The numbers illustrate this law. They do not predict an experiment, because at the rates chosen new rows would in fact start and could prevent the decay altogether.

## Setting and assumptions

Let $y=\zeta(x,t)$ be the step edge seen from above, with crystal layer at $y<\zeta$ and the lower terrace at $y>\zeta$. The $x$ axis lies along a close-packed direction. The slope is $m=\partial_x\zeta$, with mean $m_0>0$, and "uphill" means towards larger $\zeta$.

The edge consists of straight segments separated by kinks. Each kink raises the edge by one atomic row of height $b$. With site length $a$ and kink spacing $l$,

$$m=\frac bl,\qquad N=\frac la ,$$

where $N$ is the number of sites per segment. The following is assumed.

1. Atoms reach the edge uniformly, at rate $f$ per site, or $F=f/a$ per unit length.
2. They hop along a segment at rate $\Gamma$ in each direction, so $D=\Gamma a^2$.
3. They join the kink at the uphill end of their segment. At the downhill end they would have to round a corner, and the kink barrier forbids this.
4. Atoms do not nucleate new rows on a segment, leave kinks or return to the terrace.
5. All kinks have the same sign, and they move little while an atom diffuses.

**Theorem.** Under these assumptions:

(i) The current averaged over a segment is
$$J(m)=\frac{Fl}{2}=\frac{Fb}{2m}.$$

(ii) A small slope modulation of wavenumber $q$, with $ql\ll1$, decays at the rate $\nu q^2$, where
$$\nu=\frac{fb^2}{2m_0^2}=\frac{fl^2}{2}.$$

(iii) In the deterministic kink train, small modulations of every wavelength decay, at the rate $f(1-\cos\phi)$ with $\phi=ql$.

The theorem concerns a step that is already kinked. It does not cover a straight step with $m_0=0$.

## The current

**Lemma 1.** The segment-averaged current is $Fl/2$, directed uphill.

*Proof.* Let $u$ run from $0$ at the downhill end to $l$ at the uphill end, and let $\rho(u)$ be the number of edge atoms per length. Their current is $j=-D\rho'$. In the steady state, the current gained per unit length equals the supply:

$$j'(u)=F .$$

No atom crosses the downhill end, so $j(0)=0$ and $j(u)=Fu$. The uphill kink absorbs every atom that reaches it, so $\rho(l)=0$. Integrating $\rho'=-Fu/D$ back from $l$ gives

$$\rho(u)=\frac{F}{2D}(l^2-u^2).$$

The average current is

$$J=\frac1l\int_0^l Fu\,du=\frac{Fl}{2}.$$

Substituting $l=b/m$ proves part (i). $\square$

The diffusion constant cancels: slower atoms are more numerous on the edge, but the same supply must pass. For $m<0$ the picture is mirrored, and $Fb/(2m)$ changes sign, so the current is again uphill.

## From current to decay

**Lemma 2.** On lengths much greater than $l$,

$$\partial_t\zeta=fb-ab\,\partial_xJ .$$

*Proof.* A strip of width $\Delta x$ receives $F\Delta x$ atoms per second from the terrace and $J(x)-J(x+\Delta x)$ along the edge. Each atom adds an area $ab$. The strip's area grows at the rate $\partial_t\zeta\,\Delta x$, so

$$\partial_t\zeta\,\Delta x=ab\left[F\Delta x-\partial_xJ\,\Delta x\right].$$

Dividing by $\Delta x$ and using $aF=f$ gives the result. $\square$

*Proof of part (ii).* Differentiate Lemma 2 with respect to $x$. The uniform supply drops out:

$$\partial_t m=-ab\,\partial_x^2J(m).$$

Set $m=m_0+\delta m$ and keep first order, $J(m)\simeq J(m_0)+J'(m_0)\,\delta m$. Then

$$\partial_t\delta m=\nu\,\partial_x^2\delta m,\qquad \nu=-ab\,J'(m_0).$$

From part (i), $J'(m_0)=-Fb/(2m_0^2)$. Hence

$$\nu=\frac{ab\,Fb}{2m_0^2}=\frac{fb^2}{2m_0^2}=\frac{fl^2}{2}>0 .$$

For $\delta m\propto e^{iqx}$ the second derivative gives $-q^2$, so the amplitude falls as $e^{-\nu q^2t}$. $\square$

The sign can be read from one bulge superposed on the mean slope. To its left the edge is steeper than average, so less current enters. To its right the edge is less steep, so more current leaves. The bulge loses atoms although every atom moves uphill.

## The kink train

Part (iii) follows from the motion of the kinks themselves, without a continuum current.

*Proof of part (iii).* Number the kinks from left to right, at positions $x_n$. The segment between $x_{n-1}$ and $x_n$ collects $F(x_n-x_{n-1})$ atoms per second. All join kink $n$, and each moves it by $a$ to the left. Therefore

$$\dot x_n=-f(x_n-x_{n-1}).$$

The regular solution is $x_n^0=nl-flt$. Write $x_n=x_n^0+u_n$ with $u_n=Ae^{in\phi+\sigma t}$. Since $u_{n-1}=e^{-i\phi}u_n$,

$$\sigma=-f(1-e^{-i\phi})=-f(1-\cos\phi)-if\sin\phi .$$

The real part is negative for $0<\phi\le\pi$, which covers all distinct modulations. $\square$

To compare with part (ii), the mode must be observed at fixed $x$ and not at fixed kink number. The slope is $m(x)=b\sum_n\delta(x-x_n)$. On a periodic step of length $L=Kl$ with $K$ kinks, its Fourier amplitude is

$$\hat m_q=\frac bL\sum_n e^{-iqx_n}\simeq\frac bL\sum_n e^{-iqx_n^0}(1-iqu_n).$$

The first term sums to zero. In the second, $e^{-iqx_n^0}=e^{-in\phi+if\phi t}$, because $qfl=f\phi$. The factors containing $n$ cancel, and

$$\hat m_q=-\frac{iqbA}{l}\exp\{ft[-(1-\cos\phi)+i(\phi-\sin\phi)]\}.$$

For small $\phi$, $1-\cos\phi\simeq\phi^2/2$, so the decay rate is $fq^2l^2/2=\nu q^2$, as in part (ii). The phase grows as $f\phi^3t/6$. A crest of $e^{i(qx+f\phi^3t/6)}$ therefore moves with velocity $-fl\phi^2/6$, slowly downhill. This drift is absent from the leading continuum equation.

**Remark 1 (which end attaches).** Suppose every atom instead joined the kink at the downhill end of its segment. Then $J=-Fl/2$ and $\dot x_n=-f(x_{n+1}-x_n)$, which gives $\sigma=f(1-e^{i\phi})$. Its real part is $+f(1-\cos\phi)$: modulations grow, fastest at $\phi=\pi$, with rate $2f$. If half the atoms go each way, the average of the two laws gives $\sigma=-if\sin\phi$, with neither growth nor decay. The decay thus comes from the uphill bias, not from growth as such.

**Remark 2 (large modulations).** Let $l_n=x_{n+1}-x_n$. Subtracting the equations of neighbouring kinks gives

$$\dot l_n=f(l_{n-1}-l_n).$$

This is linear without any small-amplitude approximation. If $l_n$ reaches zero its derivative is not negative, so kinks do not pass each other. On a periodic step,

$$\frac{d}{dt}\sum_nl_n^2=2f\sum_n(l_nl_{n-1}-l_n^2)=-f\sum_n(l_n-l_{n-1})^2\le0,$$

where the last step uses $\sum l_n^2=\sum l_{n-1}^2$. The sum stops falling only when all spacings are equal. Large modulations also relax, provided assumptions 1–5 still hold on the longest segments.

## Noise in the kink spacing

Atoms arrive singly, so a real train is not perfectly regular. Let $N_n$ be the integer number of sites in segment $n$. An atom landing there, at total rate $fN_n$, shortens this segment by one site and lengthens the next by one. Averaging over arrivals,

$$\frac{d\langle N_n\rangle}{dt}=f\left(\langle N_{n-1}\rangle-\langle N_n\rangle\right).$$

The mean spacings obey the deterministic law. The rates are those of independent sites, each passing to the next segment at rate $f$. In the stationary state each of the $KN$ sites is therefore equally likely to be in any of the $K$ segments. The variance of $N_n$ is $N(1-1/K)$. For a long step this becomes a Poisson distribution with relative spread $N^{-1/2}$. The theorem's regular spacing is a statement about means.

The current law survives this disorder. An atom landing on a random site of segment $n$ travels $(N_n-1)/2$ sites on average. Weighting by the chance $N_n/(KN)$ of landing there, and using $\langle N_n(N_n-1)\rangle=KN(KN-1)/K^2$ for the equal-chance distribution, the mean travel is

$$\frac{K}{2KN}\,\frac{KN(KN-1)}{K^2}=\frac{KN-1}{2K}\;\to\;\frac N2\quad(K\to\infty).$$

A simulation with eight kinks shows the size of the effect. Atoms were dropped on random sites and moved uphill to the next kink, while the edge advanced by 1000 rows, after 30 discarded ones. For $N=5$, 10 and 20 the mean travel was 2.44, 4.91 and 9.95 sites. The formula gives 2.44, 4.94 and 9.94. Doubling $N$, which halves the slope, doubles the current within about 1.5 %.

## Where the result weakens or fails

**Finite kink barrier.** Let rounding the corner cost an extra energy $\Delta E$, with the same attempt rate as an ordinary hop. The escape rate is $\Gamma s$, with $s=e^{-\Delta E/kT}$. Let $p_1$ be the occupation of the last site and $p_0$ its linear extrapolation to the corner. Equating the escape $\Gamma sp_1$ to the diffusive flow $\Gamma(p_1-p_0)$ gives $p_0=(1-s)p_1$. Hence $\rho(0)=\ell\rho'(0)$ with

$$\ell=a\frac{p_0}{p_1-p_0}=a\left(e^{\Delta E/kT}-1\right).$$

The current is now $j=F(u-u_0)$: atoms landing below $u_0$ supply the downhill loss. Then $\rho'(0)=Fu_0/D$ and $\rho(0)=\ell Fu_0/D$. Integrating to $\rho(l)=0$ gives

$$\ell u_0+lu_0-\frac{l^2}{2}=0,\qquad u_0=\frac{l^2}{2(l+\ell)}.$$

The mean current is

$$J=F\left(\frac l2-u_0\right)=\frac{Fl\ell}{2(l+\ell)},\qquad \frac{dJ}{dl}=\frac F2\left(\frac{\ell}{l+\ell}\right)^2 .$$

Since $l$ depends on $m$ as before, $\nu$ is multiplied by $[\ell/(l+\ell)]^2$. The decay slows but does not change sign. For $\ell\to0$ it vanishes, as in the balanced case of Remark 1.

**Edge nucleation.** The number of atoms on a segment is $\int_0^l\rho\,du=Fl^3/(3D)$. Dividing by the arrival rate $Fl$ gives the mean residence time

$$\tau=\frac{l^2}{3D}=\frac{N^2}{3\Gamma}.$$

A new atom finds another one present with probability at most the mean number present, $fN\tau$. A segment receives $N$ atoms while the edge advances by one row, in the time $1/f$. On the original segments, the nucleations per segment and row are therefore at most about

$$N\cdot fN\tau=\frac{fN^4}{3\Gamma}.$$

This must be small, but that alone is not enough. An atom landing on top of a new row of $n$ sites faces a kink barrier at both ends. If the barrier is high, the atom leaves at a rate of about $2\Gamma s/n$, while further atoms land there at rate $fn$. As long as meetings are rare, the further nucleations on this row, while the edge advances by one row, number about

$$n\cdot\frac{fn}{2\Gamma s/n}=\frac{fn^3}{2\Gamma s}.$$

If this is not small as well, new rows pile up on one another, and even a few first nucleations can change the current greatly.

The growth of the first estimate with $N$ also makes the $1/m$ law fail at small slope, where the formula would otherwise diverge. With nucleation, a smooth current must vanish at $m=0$ by mirror symmetry. If it is still uphill for $m>0$, $J'(0)$ cannot be negative. Where it is positive, $\nu<0$ and a straight step is unstable.

**Supply that depends on shape.** Consider identical, in-phase steps separated by terraces of width $w$, supplied with $R$ layers per second. Let each step accept atoms from its lower terrace alone. Near $m=0$ and for $qw\ll1$, atoms travel a mean distance $w/2$ along the normal to the step. Their mean displacement along $x$ is $wm/2$, again uphill. Area lands at the rate $Rw$ per unit $x$, so the area current is $Rw^2m/2$. Its contribution to $\partial_t\zeta$ is $-(Rw^2/2)\partial_x^2\zeta$, which amplifies a mode at rate $Rw^2q^2/2$.

This current grows with slope, unlike the edge current. Adding the two as an estimate for small slopes, decay requires $fl^2>Rw^2$. Conservation of area gives $fb=Rw$, so the condition becomes

$$l^2>wb .$$

## Worked example

Take a close-packed step on Re(0001) with $a=0.276$ nm, a rough value, and $b=\sqrt3a/2=0.239$ nm. The round model values are $R=0.01$ layers/s, $w=5$ nm and $N=20$. Then

$$l=20(0.276)=5.52\ \text{nm},\qquad m_0=\frac{0.239}{5.52}=0.0433,$$

$$f=\frac{Rw}{b}=\frac{0.01(5)}{0.239}=0.209\ \text{s}^{-1},\qquad J=\frac{fN}{2}=2.09\ \text{s}^{-1}.$$

The smoothing coefficient is

$$\nu=\frac{0.2092(5.52)^2}{2}=3.19\ \text{nm}^2/\text{s}=3.19\times10^{-18}\ \text{m}^2/\text{s}.$$

A modulation spanning 40 kinks has wavelength 220.8 nm and $q=0.02846\ \text{nm}^{-1}$. Its decay rate is $\nu q^2=0.00258\ \text{s}^{-1}$ and its lifetime is 388 s, or 3.9 deposited layers. After 600 s the continuum formula leaves a fraction 0.2126. Numerical integration of the 40 kink equations leaves 0.2133. The kink train is slightly slower because $1-\cos\phi<\phi^2/2$, here with $\phi=0.157$. The pattern drifts downhill at 0.0047 nm/s, about 1.8 nm in one lifetime.

For the neglected processes take $kT=0.0517$ eV, an attempt rate of $10^{13}\ \text{s}^{-1}$, an edge hop barrier of 0.9 eV and $\Delta E=0.4$ eV. The hop rate is $\Gamma=2.76\times10^5\ \text{s}^{-1}$, and $\tau=4.8\times10^{-4}$ s. A kink moves only about $f\tau=10^{-4}$ of a spacing in that time, as assumption 5 needs.

- The estimate for first nucleations is at most about 0.04 per segment and row of edge advance for equal segments, and about 0.05 with the Poisson spread. This looks small, but the edge advances by about 125 rows in 600 s, so a segment may see several such events. On a new row of ten sites, the second estimate gives about 0.9 further nucleations per row of advance, so new rows can pile up. Nucleation is therefore not a small correction here. The decay to 21 % holds only with assumption 4 imposed.
- The kink barrier length is about 2300 sites, which lowers $\nu$ by 1.7 %.
- With a 1.5 eV barrier to the terrace, about 0.1 % of edge atoms escape.
- If moving an atom from a kink to the edge costs 0.8 eV, thermal transfer over a kink has a total barrier of 2.1 eV. Its rate is $2\times10^{-5}\ \text{s}^{-1}$, against 4.2 arrivals per second. The same energy, shared by two kinks, would give a straight step about $2Ne^{-0.4\,\text{eV}/kT}=0.02$ thermal kinks per $N$ sites. On the inclined step they are rarer still, because a kink of opposite sign soon meets one of the many existing kinks and annihilates.
- The terrace instability has coefficient $Rw^2/2=0.125\ \text{nm}^2/\text{s}$, or 3.9 % of $\nu$.
- The noise spread of the spacings is 22 %. By itself it leaves the mean decay unchanged. On a single step, however, it adds a random part to the 40-kink mode, about $2/\sqrt{40N}=0.07$ of the mean slope. The quoted decay is therefore an average over many steps.

## Relation to real growth

The geometry suits rhenium, whose basal plane has close-packed steps. The energies are plausible round choices for a refractory metal, not measured values, so the lifetime is a model result. A 5 nm terrace implies a miscut of roughly 2.5°, much more than on a nominally flat crystal. The model also omits the half-site shift between rows (2.5 % of $l$), elastic interactions and the difference between the two kinds of close-packed step. On this surface the two kinds alternate from one single-layer step to the next, so treating all steps as identical is an idealization.

The least secure assumption is the absence of edge nucleation, which the worked example imposes although its own rates do not support it. The nearly perfect kink barrier is uncertain too. With $\Delta E=0.2$ eV, all else fixed and nucleation still excluded, $\ell$ is about 47 sites and $\nu$ falls to $(47/67)^2\approx0.5$ of its ideal value, doubling the lifetime. Wide terraces are more serious. For modulations with $qw\ll1$ and at fixed $l$, the terrace instability balances the decay at $w=l^2/b\approx130$ nm. At fixed $R$, $f$ grows in proportion to $w$, so the nucleation estimate also reaches about one there. The smoothing law can therefore be expected on closely spaced, well-kinked steps with a high kink barrier, if the supply is so slow that new rows hardly ever start during the decay. The worked example does not meet the last condition.
